\section*{Appendix: Quantised nesting in field-induced spin-density waves}

A layer consists of parallel chains along $x$, placed at $y=lb$ with integer $l$. Its electrons have charge $-e$, with $e>0$, and their energy measured from the Fermi level is
\begin{equation}
E(\mathbf k)=\hbar v_F(|k_x|-k_F)+\varepsilon(k_yb),\qquad
\varepsilon(p)=-2t_b\cos p-2t_b'\cos 2p ,
\label{eq:band}
\end{equation}
with $t_b,t_b'>0$. The Fermi surface is taken to consist of two open sheets, labelled $\pm$ by the sign of $k_x$ and treated as independent linear branches. A field $B>0$ along $z$ enters through the Peierls substitution in the gauge $\mathbf A=(0,Bx,0)$ and through a Zeeman energy $sE_Z$, $s=\pm1$. The layers are uncoupled and free of disorder, and each has the fixed electron density $n=2k_F/(\pi b)$.

A spin-density wave is treated in mean-field theory as the potential
\begin{equation}
V=2\Delta\cos(Q_xx+ql)\,\hat s_x ,\qquad q=Q_yb ,
\label{eq:V}
\end{equation}
where $\hat s_x$ is the Pauli matrix and $\Delta>0$. Creating it costs an energy $2\Delta^2/U$ per unit area, which defines the coupling $U>0$. With $Q_x$ near $2k_F$, we keep the terms of $V$ that carry an electron from one sheet to the other. They also flip the spin, so the four branches form two independent pairs, $(+,s)$ with $(-,-s)$.

\subsection*{Problem 1. One-dimensional motion}

Find the eigenstates and energies in the field for $\Delta=0$.

\paragraph{Solution.}
For a state proportional to $\mathrm e^{ipl}$, the Peierls substitution replaces $k_yb$ by $p+Gx$. The Hamiltonians of the two sheets are
\begin{equation}
H_\pm=\hbar v_F(\mp i\partial_x-k_F)+\varepsilon(p+Gx)+sE_Z,\qquad
G=\frac{eBb}{\hbar}.
\end{equation}
Define $\omega_c=v_FG$ and try
\begin{equation}
\psi_{\pm,k,p}=\exp\left[ikx+ipl\pm i\phi(p+Gx)\right].
\label{eq:psi}
\end{equation}
The derivative of the phase contributes $\hbar\omega_c\phi'$ on both sheets. It cancels the transverse energy if $\hbar\omega_c\phi'=-\varepsilon$, which gives
\begin{equation}
\phi(\theta)=\frac{2t_b}{\hbar\omega_c}\sin\theta+\frac{t_b'}{\hbar\omega_c}\sin2\theta,\qquad
E_\pm=\hbar v_F(\pm k-k_F)+sE_Z .
\label{eq:phi}
\end{equation}
The energies do not depend on $p$: the spectrum is that of a one-dimensional metal. The transverse hopping survives in the phase of the wave functions, which has the period $2\pi/G$ along $x$.

\subsection*{Problem 2. Bessel weights}

Find the matrix elements of $V$ between the states \eqref{eq:psi}, and the sum of their squares.

\paragraph{Solution.}
The component $\Delta\,\mathrm e^{i(Q_xx+ql)}$ takes the state $(-,k,p)$ to $(+,k',p+q)$. The phases of the two sheets have opposite signs, so they add in the matrix element. With $\theta=p+q/2+Gx$,
\begin{equation}
\phi(\theta+q/2)+\phi(\theta-q/2)=z_1\sin\theta+z_2\sin2\theta ,
\end{equation}
\begin{equation}
z_1=\frac{4t_b}{\hbar\omega_c}\cos\frac q2,\qquad
z_2=\frac{2t_b'}{\hbar\omega_c}\cos q .
\label{eq:z}
\end{equation}
Apply the Jacobi--Anger expansion $\mathrm e^{-iz\sin\theta}=\sum_mJ_m(z)\,\mathrm e^{-im\theta}$ to each harmonic and collect equal powers of $\mathrm e^{-i\theta}$:
\begin{equation}
\mathrm e^{-i(z_1\sin\theta+z_2\sin2\theta)}=\sum_{N}I_N\,\mathrm e^{-iN\theta},\qquad
I_N=\sum_{m}J_{N-2m}(z_1)J_m(z_2).
\label{eq:IN}
\end{equation}
The sums run over all integers, and the $I_N$ are real. Integration over $x$ then gives, for normalised states,
\begin{equation}
\langle +,k',p+q|V|-,k,p\rangle
=\Delta\sum_NI_N\,\mathrm e^{-iN(p+q/2)}\,\delta_{k',\,k+Q_x-NG}.
\label{eq:me}
\end{equation}
A single wave vector $Q_x$ thus acts on the one-dimensional spectrum as a set of potentials with wave vectors $Q_x-NG$ and amplitudes $\Delta I_N$. The function expanded in \eqref{eq:IN} has unit modulus, so Parseval's theorem gives
\begin{equation}
\sum_NI_N^2=1 ,
\label{eq:sum}
\end{equation}
and the squared matrix elements add up to $\Delta^2$.

\subsection*{Problem 3. The susceptibility}

To second order in $\Delta$, write the change of free energy per unit area as $2\Delta^2(1/U-\chi_0)$, the factor 2 counting the pairs. Calculate $\chi_0$ at temperature $T$.

\paragraph{Solution.}
In second-order perturbation theory each coupled couple of states contributes its squared matrix element times $[f(E_-)-f(E_+)]/(E_+-E_-)$, where $f$ is the Fermi function. Different $N$ in \eqref{eq:me} lead to different final states and do not interfere. For a given $N$ write
\begin{equation}
E_\pm=\eta\pm\xi,\qquad 2\eta=\hbar v_F\delta,\qquad \delta=Q_x-2k_F-NG .
\end{equation}
The Zeeman energy has dropped out of $\eta$ because the two spins are opposite. The sum over $k$ and $p$ per unit area becomes $n_0\int d\xi$ with $n_0=1/(2\pi\hbar v_Fb)$, and we cut it off at $|\xi|=E_c$. Hence
\begin{equation}
\chi_0(Q_x,q)=\sum_NI_N^2\,\chi_{\rm 1D}(Q_x-2k_F-NG),
\label{eq:chi}
\end{equation}
\begin{equation}
\chi_{\rm 1D}(\delta)=n_0\int_0^{E_c}\frac{d\xi}{2\xi}
\left[\tanh\frac{\xi+\eta}{2k_BT}+\tanh\frac{\xi-\eta}{2k_BT}\right].
\end{equation}
We take $E_c$ large compared with $k_BT$, $\Delta$ and the $|\eta|$ of the contributing terms. At $\eta=0$ the integral is $\ln(2\mathrm e^{\gamma}E_c/\pi k_BT)$, with Euler's constant $\gamma$. The partial-fraction series of $\tanh$, with $w_j=(2j+1)\pi k_BT$, gives
\begin{equation}
\chi_{\rm 1D}(\delta)-\chi_{\rm 1D}(0)
=2\pi k_BT\,n_0\sum_{j\ge0}\left[\frac{w_j}{w_j^2+\eta^2}-\frac1{w_j}\right].
\label{eq:series}
\end{equation}
In terms of the digamma function $\Psi$, with $\Psi(1/2)=-\gamma-2\ln2$, this is
\begin{equation}
\chi_{\rm 1D}(\delta)=n_0\left[\ln\frac{E_c}{2\pi k_BT}
-\mathrm{Re}\,\Psi\!\left(\frac12+\frac{i\hbar v_F\delta}{4\pi k_BT}\right)\right].
\label{eq:chi1}
\end{equation}
By \eqref{eq:series} the maximum lies at $\delta=0$, and it grows as $\ln(1/T)$. For $\delta\neq0$ the limit $T\to0$ is finite and equals $n_0\ln(E_c/|\eta|)$.

\subsection*{Problem 4. The field-induced instability}

The metal becomes unstable when $U\chi_0=1$. Express the coupling through the energy $\Delta_0$ defined by $1/U=n_0\ln(2E_c/\Delta_0)$. Find a sufficient condition for stability at $B=0$, $T=0$. Then show that a field produces instabilities at quantised values of $Q_x$, and find their temperatures for $k_BT\ll\hbar\omega_c$.

\paragraph{Solution.}
At $B=0$ the states are plane waves. With $\theta=p+q/2$, the sum of the two coupled energies is
\begin{equation}
2\eta(\theta)=\hbar v_F(Q_x-2k_F)-4t_b\cos\frac q2\cos\theta-4t_b'\cos q\cos2\theta ,
\end{equation}
and $\chi_0$ at $T=0$ is the average of $n_0\ln(E_c/|\eta|)$ over $\theta$. The product $2\eta\,\mathrm e^{2i\theta}$ is a quartic polynomial in $\mathrm e^{i\theta}$ with leading coefficient $-2t_b'\cos q$. By Jensen's formula the average of $\ln|2\eta|$ is at least $\ln(2t_b'|\cos q|)$. The metal is therefore stable against a small wave with any $Q_x$ if
\begin{equation}
2t_b'|\cos q|>\Delta_0 .
\label{eq:stable}
\end{equation}

In a field, every term of \eqref{eq:chi} with $I_N\neq0$ has a peak that diverges as $T\to0$, so $U\chi_0=1$ is reached for any $U>0$. Near its centre, \eqref{eq:chi1} falls by $7\zeta(3)n_0(\hbar v_F\delta/4\pi k_BT)^2$. The curvature of the peak thus grows as $T^{-2}$, while the other terms have a finite slope there. The displacement of the maximum vanishes as $T^2$, leaving
\begin{equation}
Q_x=2k_F+NG .
\label{eq:Q}
\end{equation}
At this wave vector the terms $M\neq N$ have $2|\eta|=|M-N|\hbar\omega_c$. For $k_BT\ll\hbar\omega_c$ they take their zero-temperature values, and the instability temperature $T_N$ obeys
\begin{equation}
\ln\frac{2E_c}{\Delta_0}=I_N^2\ln\frac{2\mathrm e^\gamma E_c}{\pi k_BT_N}
+\sum_{M\neq N}I_M^2\ln\frac{2E_c}{|M-N|\hbar\omega_c}.
\label{eq:stoner}
\end{equation}
The sum rule \eqref{eq:sum} removes the cutoff:
\begin{equation}
k_BT_N=\frac{\mathrm e^\gamma}{\pi}\hbar\omega_c\,\mathrm e^{-W_N},\qquad
W_N=\frac1{I_N^2}\left[\ln\frac{\hbar\omega_c}{\Delta_0}+\sum_{M\neq N}I_M^2\ln|M-N|\right].
\label{eq:W}
\end{equation}

\subsection*{Problem 5. The gap and the locking of $Q_x$}

For $T=0$ and $\Delta\ll|I_N|\hbar\omega_c$, find the spectrum near the Fermi level, the equilibrium gap and the energy of the state \eqref{eq:Q}. Show that the state is stable against a small change of $Q_x$.

\paragraph{Solution.}
The term $N$ of \eqref{eq:me} couples degenerate states at the Fermi level. The others are detuned there by at least $\hbar\omega_c$. To lowest order each pair is described by
\begin{equation}
H_N=\begin{pmatrix}\xi&\Delta_N\,\mathrm e^{-iN(p+q/2)}\\
\Delta_N\,\mathrm e^{iN(p+q/2)}&-\xi\end{pmatrix},\qquad \Delta_N=\Delta I_N .
\label{eq:H}
\end{equation}
Its eigenvalues are $\pm E_\xi$, with $E_\xi=(\xi^2+\Delta_N^2)^{1/2}$. A gap of full width $2|\Delta I_N|$ opens for every $p$.

Filling the lower band changes the energy per pair and unit area by $-n_0\int(E_\xi-|\xi|)\,d\xi$. Adding the other harmonics in second order, and the cost of the wave, gives
\begin{equation}
\frac{\mathcal E}{2n_0}=\Delta^2\ln\frac{2E_c}{\Delta_0}
-\Delta_N^2\left(\ln\frac{2E_c}{|\Delta_N|}+\frac12\right)
-\Delta^2\sum_{M\neq N}I_M^2\ln\frac{2E_c}{|M-N|\hbar\omega_c}.
\end{equation}
The condition $d\mathcal E/d\Delta=0$ is \eqref{eq:stoner} with $\pi\mathrm e^{-\gamma}k_BT_N$ replaced by $|\Delta_N|$. Therefore
\begin{equation}
|\Delta_N|=\hbar\omega_c\,\mathrm e^{-W_N},\qquad \mathcal E=-n_0\Delta_N^2 .
\label{eq:gap}
\end{equation}
At a given field, the choice of $N$ and $q$ with the smallest $W_N$ has the largest gap, the lowest energy and the highest $T_N$.

For general $Q_x$ the gap $N$ opens at wave numbers separated by $k'-k=Q_x-NG$. Each pair has $(k'-k)/(2\pi b)$ states per unit area below it, so the two together hold
\begin{equation}
n_N=\frac{Q_x-NG}{\pi b}.
\label{eq:count}
\end{equation}
This equals $n$ when \eqref{eq:Q} holds. A small detuning $\delta$ creates $|\delta|/(\pi b)$ electrons or holes per unit area, each costing $|\Delta_N|$. The terms $M\neq N$ change by an amount of order $n_0\Delta^2|\delta|/G$, smaller by a factor of order $\Delta/(|I_N|\hbar\omega_c)$. The energy therefore has a cusp-shaped minimum at $\delta=0$. As $B$ varies within a phase of given $N$, $Q_x$ follows \eqref{eq:Q} and keeps the Fermi level in the gap.

\subsection*{Problem 6. The Hall conductance}

Find $\sigma_{xy}$ per layer at $T=0$, defined by $j_x=\sigma_{xy}E_y$ for an electric field $E_y$. Assume that the wave is pinned, so that $V$ is static.

\paragraph{Solution.}
With the chemical potential in a gap, the St\v{r}eda formula gives $\sigma_{xy}=-e\,\partial n_N/\partial B$. The derivative is taken at fixed potential $V$, hence at fixed $Q_x$. From \eqref{eq:count} and $\partial G/\partial B=eb/\hbar$,
\begin{equation}
\sigma_{xy}=\frac{Ne^2}{\pi\hbar}=2N\frac{e^2}{h}.
\label{eq:hall}
\end{equation}

The same integer follows from the phase in \eqref{eq:H}. With $\cos\vartheta=\xi/E_\xi$ and $\sin\vartheta=\Delta_N/E_\xi$, the lower eigenvector is
\begin{equation}
u=\begin{pmatrix}\mathrm e^{-iN(p+q/2)}\sin(\vartheta/2)\\-\cos(\vartheta/2)\end{pmatrix}.
\end{equation}
Its Berry connection has the components $\mathcal A_\xi=0$ and $\mathcal A_p=iu^\dagger\partial_pu=\tfrac N2(1-\xi/E_\xi)$. The phases $\pm\phi$ of the basis states add nothing to $\mathcal A_p$, because $\phi'$ averages to zero along $x$. The Chern number of one pair is
\begin{equation}
C=\frac1{2\pi}\int_0^{2\pi}dp\int_{-\infty}^{\infty}d\xi\,\partial_\xi\mathcal A_p
=-\int_{-\infty}^{\infty}\frac{N\Delta_N^2}{2E_\xi^3}\,d\xi=-N .
\end{equation}
In this convention the Thouless--Kohmoto--Nightingale--den Nijs formula assigns $-Ce^2/h$ to each filled band, and the two pairs reproduce \eqref{eq:hall}. The Hall conductance is independent of $B$ within each phase.

\subsection*{Problem 7. A model for (TMTSF)$_2$ReO$_4$ under pressure}

Represent a layer of (TMTSF)$_2$ReO$_4$ under pressure by \eqref{eq:band} with the assumed parameters $b=0.8$~nm, $v_F=2 \times 10^{5}$~m/s, $t_b=25$~meV, $t_b'=1.2$~meV and $\Delta_0=0.8$~meV. The results belong to this model and are not data on the compound. Compare four trial states: $N=0$ with $q=\pi$, and $N=1,2,3$ with $0<q<\pi$ chosen to maximise $I_N$ in the interval $N\le z_1\le2N+1$.

(a) At $B=16$, $12$ and $8$~T, find the trial state of lowest energy, with its wave vector, gap, instability temperature and Hall conductance.

(b) Model a further rise of pressure by multiplying $t_b$ and $t_b'$ by an assumed factor $\kappa=1.25$ at fixed $b$, $v_F$ and $\Delta_0$. What becomes of the state found at $12$~T?

\paragraph{Solution.}
(a) All the trial states have $z_1\le7$. By \eqref{eq:z}, $2t_b'|\cos q|$ is then no less than about $2.25$~meV at the three fields, which exceeds $\Delta_0$. Condition \eqref{eq:stable} holds, so the instability at these values of $q$ is induced by the field.

For $N=0$ and $q=\pi$ we have $z_1=0$, so that $I_{2m}=J_m(z_2)$ and the odd weights vanish. For the other states we evaluate \eqref{eq:IN} and \eqref{eq:W} numerically, with $|m|\le6$ and $-16\le M\le12$:
\begin{center}
\begin{tabular}{cccccc}
\hline
$B$ (T) & $\hbar\omega_c$ (meV) & $W_0$ & $W_1$ & $W_2$ & $W_3$\\
\hline
16 & 2.56 & 2.29 & 2.89 & 4.19 & 5.97\\
12 & 1.92 & 3.17 & 2.73 & 3.36 & 4.47\\
8 & 1.28 & 14.5 & 4.21 & 3.25 & 3.36\\
\hline
\end{tabular}
\end{center}
The smallest $W_N$ belongs to $N=0$, $1$ and $2$ in order of decreasing field. Equations \eqref{eq:Q}, \eqref{eq:W}, \eqref{eq:gap} and \eqref{eq:hall} give for these states:
\begin{center}
\begin{tabular}{lccc}
\hline
$B$ (T) & 16 & 12 & 8\\
\hline
$N$ & 0 & 1 & 2\\
$Q_x-2k_F$ (nm$^{-1}$) & 0 & 0.0146 & 0.0194\\
$q/\pi$ & 1 & 0.976 & 0.970\\
$I_N^2$ & 0.627 & 0.509 & 0.388\\
$2|\Delta_N|$ (meV) & 0.519 & 0.249 & 0.0991\\
$T_N$ (K) & 1.71 & 0.820 & 0.326\\
$\sigma_{xy}$ per layer ($e^2/h$) & 0 & 2 & 4\\
\hline
\end{tabular}
\end{center}
The expansion parameter $\Delta/(|I_N|\hbar\omega_c)=\mathrm e^{-W_N}/I_N^2$ of Problem 5 is $0.16$, $0.13$ and $0.10$ in the three columns. The ratio $k_BT_N/\hbar\omega_c$ of Problem 4 is below $1/10$ in each.

(b) If $B$ is multiplied by $\kappa$ together with $t_b$ and $t_b'$, then $z_1$, $z_2$ and all the weights are unchanged at the same $q$. Each $W_N$ increases by $(\ln\kappa)/I_N^2$, and \eqref{eq:gap} gives
\begin{equation}
|\Delta_N|\;\longrightarrow\;\kappa^{\,1-1/I_N^2}\,|\Delta_N| .
\end{equation}
At $12$~T the state $N=1$ has the largest $I_N^2$ of the four, so its $W_N$ increases least and it remains the lowest in energy. It is now found at $15$~T, with $Q_x-2k_F=0.0182$~nm$^{-1}$. Its gap has fallen from $0.249$ to $0.201$~meV, while its Hall conductance remains $2e^2/h$ per layer.